## Exterior complex scaling as a perfect absorber

Atomic units are used ($\hbar=m_e=e=4\pi\varepsilon_0=1$), and stationary states vary as $e^{-iEt}$. An electron with radial coordinate $x\ge0$ moves in finitely many channels with thresholds $E_j$, and its channel functions obey $u_j(0)=0$. The Hamiltonian $\hat H$ is real and symmetric. All couplings, between channels or to discrete configurations, act at $x<R_0$. Beyond $R_0$ each channel obeys

$$-\tfrac12u_j''-\frac zx\,u_j=\tfrac12k_j^2u_j,\qquad k_j^2=2(E-E_j),\tag{1}$$

with a residual charge $z\ge0$. Exterior complex scaling evaluates the wave function on the contour

$$\xi(x)=\begin{cases}x,&x\le R_0,\\ R_0+e^{i\theta}(x-R_0),&x>R_0,\end{cases}\qquad 0<\theta<\frac\pi4.\tag{2}$$

The channel index is dropped where a single channel is meant.

### Problem 1. The scaled equation

Find the equation and the junction conditions for $\tilde u(x)=u(\xi(x))$, and give the general exterior solution.

**Solution.** The coefficients of (1) are analytic for $\operatorname{Re}\xi>0$, so every exterior solution continues analytically onto the contour. There $d/d\xi=e^{-i\theta}d/dx$. The scaled Hamiltonian $\hat H_\theta$ therefore equals $\hat H$ inside $R_0$, and outside it is

$$\hat H_\theta=-\frac{e^{-2i\theta}}2\frac{d^2}{dx^2}-\frac z{\xi(x)}+E_j .$$

Continuity of $u$ and $du/d\xi$ gives

$$\tilde u(R_0^+)=\tilde u(R_0^-),\qquad \tilde u'(R_0^+)=e^{i\theta}\,\tilde u'(R_0^-).\tag{3}$$

Value and slope at $R_0$ fix a solution of a second-order equation. Hence every scaled solution obeying (3) is the continuation of an unscaled solution with the same interior part. Outside, $\tilde u=Ah^+(\xi)+Bh^-(\xi)$, where the Coulomb waves $h^\pm$ are analytic in $\xi$ and $k$ and behave at large $|\xi|$, for $-\pi/2<\arg k\xi<\pi$, as

$$h^\pm(\xi)\sim\exp[\pm i(k\xi-\eta\ln2k\xi)],\qquad\eta=-z/k.\tag{4}$$

For $z=0$ they reduce to $e^{\pm ik\xi}$.

### Problem 2. Absorption without reflection

(a) Show that outgoing waves decay on the contour and that the interior solution is unchanged. (b) For $z=0$, find the reflection caused by ending the contour with a hard wall at $x=R_0+L$.

**Solution.** (a) Since $\operatorname{Im}\xi=(x-R_0)\sin\theta$, a real $k>0$ gives

$$|e^{\pm ik\xi}|=\exp[\mp k\sin\theta\,(x-R_0)].\tag{5}$$

The Coulomb phase in (4) multiplies this by $e^{\pm\eta\arg\xi}$, which is bounded because $0\le\arg\xi<\theta$. Thus $h^+$ decays, $h^-$ grows, and square integrability requires $B=0$. By (3) the interior solution then satisfies

$$u'(R_0)\,h^+(R_0)=u(R_0)\,h^{+\prime}(R_0),\tag{6}$$

which for $z=0$ reads $u'=iku$. This is the outgoing-wave condition of the unscaled problem, and it does not contain $\theta$. In a closed channel $k=i\kappa$ with $\kappa>0$, and $|e^{ik\xi}|\propto e^{-\kappa\cos\theta\,(x-R_0)}$, so (6) again selects the decaying solution.

The driven equation $(E-\hat H)u=s$, with a source $s$ confined to $x<R_0$, consequently has the same interior solution with and without scaling. Nothing is reflected at any $k>0$, which is the meaning of a perfect absorber.

For a wave packet that starts inside $R_0$, the transform $\int_0^\infty e^{iEt}u(x,t)\,dt$ obeys such a driven equation with $\operatorname{Im}E>0$. Then $0<\arg k_j<\pi/2$, and $h^+$ decays both on the real axis and on the contour. Provided the scaled evolution grows at most exponentially, so that its transform exists, uniqueness of the Laplace transform gives the same interior $u(x,t)$.

(b) The wall lies at $\xi=X=R_0+e^{i\theta}L$. Requiring $e^{ik(\xi-R_0)}+r\,e^{-ik(\xi-R_0)}$ to vanish there gives

$$r=-\exp(2ike^{i\theta}L),\qquad|r|=e^{-2kL\sin\theta}.\tag{7}$$

### Problem 3. Bound levels and continua

Find the spectrum of $\hat H_\theta$ on the infinite contour.

**Solution.** For complex $k$ the modulus of $e^{ik\xi}$ is proportional to $\exp[-\operatorname{Im}(ke^{i\theta})(x-R_0)]$, while the Coulomb factor varies as a power of $|\xi|$. The wave $h^+$ therefore decays exponentially if the root $k_j$ is chosen with

$$-\theta<\arg k_j<\pi-\theta.\tag{8}$$

Imposing (6) in every channel on the solutions regular at the origin gives a homogeneous linear system with determinant $D(k_1,k_2,\dots)$. The function $D$ does not contain $\theta$; the angle enters through the choice of roots (8). Zeros of $D$ with these roots are eigenvalues. Where $D\ne0$, the regular and decaying solutions build a bounded Green's operator.

A bound level below all thresholds has $k_j=i\kappa_j$. These roots satisfy (8) at $\theta=0$ and at every allowed angle, so the same zero of $D$ remains an eigenvalue: **bound levels stay in place**.

Neither root satisfies (8) when $k_je^{i\theta}=q$ is real, that is, when

$$E=E_j+\tfrac12q^2e^{-2i\theta},\qquad q\ge0.\tag{9}$$

For such an $E$, take $e^{iqx}$ in channel $j$ times a smooth envelope of width $w$ centred at $x=w^2$. As $w\to\infty$ the derivatives of the envelope and the Coulomb term vanish, so $\|(\hat H_\theta-E)\tilde u\|/\|\tilde u\|\to0$. By Weyl's criterion $E$ belongs to the continuous spectrum. **Each continuum rotates by $-2\theta$ about its own threshold.**

### Problem 4. Exposing a resonance

A resonance is a zero of $D$ at $E=E_r-i\Gamma/2$, with $\Gamma>0$, $\operatorname{Re}k_j>0$ in the open channels ($E_j<E_r$) and $\operatorname{Im}k_j>0$ in the closed ones ($E_j>E_r$). When is it an eigenvalue of $\hat H_\theta$?

**Solution.** In an open channel write $k_j=|k_j|e^{-i\varphi_j}$. Squaring and comparing with $2(E-E_j)$ gives

$$\tan2\varphi_j=\frac{\Gamma}{2(E_r-E_j)},\qquad0<\varphi_j<\frac\pi4 .$$

On the contour,

$$|e^{ik_j\xi}|\propto\exp[-|k_j|\sin(\theta-\varphi_j)(x-R_0)],$$

which grows for $\theta<\varphi_j$ and decays for $\theta>\varphi_j$. In a closed channel $\pi/2<\arg k_j<3\pi/4$, so (8) holds at every allowed angle.

The largest $\varphi_j$ belongs to the highest open threshold, $E_{\rm th}$. Since $\tan2\theta$ increases on $0<\theta<\pi/4$, the resonance is exposed as an eigenvalue with a square-integrable eigenfunction when

$$\boxed{\tan2\theta>\frac{\Gamma}{2(E_r-E_{\rm th})}}\tag{10}$$

The ray (9) from $E_{\rm th}$ has then swept past it. The eigenvalue does not move on further rotation, because $D$ does not contain $\theta$.

### Problem 5. A model of autoionising Li⁺

Take two nonrelativistic electrons and a fixed nucleus with $Z=$ 3. Keep the singlet configuration $2s^2$, with amplitude $c$, and one $s$-wave channel $[u_{1s}(x_1)u(x_2)+u(x_1)u_{1s}(x_2)]/\sqrt2$, where

$$u_{1s}=2Z^{3/2}xe^{-Zx},\qquad u_{2s}=\frac{Z^{3/2}}{\sqrt8}\,x(2-Zx)e^{-Zx/2}.$$

The model omits exchange within the channel and assumes complete screening by the $1s$ electron at all $x$, so that $z=Z-1=$ 2. The coupling is set to zero beyond an assumed radius $R_0=$ 5 bohr. Find the width to second order in the coupling, and the angle that exposes the resonance.

**Solution.** The Li²⁺ thresholds are $E_1=-Z^2/2=$ −4.500 hartree and $E_2=-Z^2/8=$ −1.125 hartree. Between $s$ orbitals the repulsion $1/r_{12}$ reduces to $1/x_>$, with $x_>$ the larger radius and $x_<$ the smaller. The configuration has the energy

$$E_d=-\frac{Z^2}4+2\int_0^\infty dx\,\frac{u_{2s}^2(x)}x\int_0^xdy\,u_{2s}^2(y)=-\frac{Z^2}4+\frac{77Z}{512},$$

or −1.799 hartree. It lies between $E_1$ and $E_2$, so $E_{\rm th}=E_1$.

The one-electron terms do not couple the configuration to the channel, because $u_{1s}$ and $u_{2s}$ are orthogonal eigenfunctions. The repulsion gives, for $x<R_0$,

$$v(x)=\sqrt2\,u_{2s}(x)\int_0^\infty\frac{u_{1s}(y)u_{2s}(y)}{\max(x,y)}\,dy=\frac{\sqrt2\,Z^{5/2}}{27}\,x(2+3Zx)(2-Zx)e^{-2Zx}.$$

The interior equations are

$$(E-E_d)c=\int_0^{R_0}vu\,dx,\qquad\Big(E-E_1+\frac12\frac{d^2}{dx^2}+\frac zx\Big)u=vc .$$

By Problem 2, the interior Green's function of the scaled channel is the outgoing one,

$$g(x,x')=-\frac2kF(x_<)H^+(x_>).$$

Here $H^\pm=G\pm iF\propto h^\pm$, and $F$ and $G$ are the regular and irregular Coulomb functions, with

$$F(x)=\sqrt{\frac{2\pi\eta}{e^{2\pi\eta}-1}}\;kx\,e^{-ikx}\,{}_1F_1(1-i\eta;2;2ikx).$$

Their Wronskian $F'G-FG'=k$ gives $g$ the required jump of 2 in slope. Eliminating $u$ leaves

$$E=E_d+\Sigma(E),\qquad\Sigma(E)=\int_0^{R_0}\!\!\int_0^{R_0}v(x)\,g(x,x')\,v(x')\,dx\,dx'.$$

To second order in $v$, $\Sigma$ is evaluated at $E_d$, where $k=\sqrt{2(E_d-E_1)}=$ 2.324 bohr⁻¹ and $\eta=$ −0.860. For real $k$ and $x$ both $F$ and $G$ are real, so $\operatorname{Im}g=-(2/k)F(x)F(x')$ and

$$\Gamma=-2\operatorname{Im}\Sigma=\frac{4M^2}k,\qquad M=\int_0^{R_0}vF\,dx.\tag{11}$$

Quadrature gives $M=$ 0.0639 in atomic units, and the model's width is $\Gamma=$ 191.08 meV.

The shift $\operatorname{Re}\Sigma$ changes the right side of (10) at fourth order in $v$. To second order the resonance is therefore exposed for $\theta>\theta_c$, where $\tan2\theta_c=\Gamma/k^2$ and $\theta_c=$ 6.50 × 10⁻⁴ rad.

### Problem 6. The Li⁺ width with a finite absorber

End the contour with a wall at $L=$ 5 bohr. Find the width $\Gamma_L$ of the same model as a function of $\theta$, again to second order in $v$.

**Solution.** The outer solution in $g$ must now vanish at $X=R_0+e^{i\theta}L$. Replace $H^+(x_>)$ by $H^+(x_>)-F(x_>)H^+(X)/F(X)$, which leaves the Wronskian unchanged. By (11) this adds $(\Gamma/2)H^+(X)/F(X)$ to $\Sigma$, so

$$\frac{\Gamma_L}\Gamma=1-\operatorname{Im}\frac{H^+(X)}{F(X)}.\tag{12}$$

Without scaling $X$ is real, $\operatorname{Im}(H^+/F)=1$, and the width vanishes. With scaling, put $\rho=H^+(X)/H^-(X)$, so that $H^+/F=2i\rho/(\rho-1)$. For $|\rho|<1$ this bounds the error, and (4) gives $|\rho|$ at large $|X|$:

$$\left|\frac{\Gamma_L}\Gamma-1\right|\le\frac{2|\rho|}{1-|\rho|},\qquad|\rho|\sim e^{2\eta\arg X}\,e^{-2kL\sin\theta}.$$

The bound thus falls with the reflection factor (7). Evaluating (12) gives:

| $\theta$ (rad) | $e^{-2kL\sin\theta}$ | $\Gamma_L$ (meV) | $\lvert\Gamma_L/\Gamma-1\rvert$ |
|---|---|---|---|
| 0 | 1 | 0 | 1 |
| 0.1 | 0.098 | 159.99 | 0.16 |
| 0.2 | 0.0099 | 187.95 | 0.016 |
| 0.4 | 1.2 × 10⁻⁴ | 191.08 | 5.5 × 10⁻⁶ |
| 0.6 | 2.0 × 10⁻⁶ | 191.08 | 1.9 × 10⁻⁶ |

All four nonzero angles exceed $\theta_c$, so on the infinite contour they give one and the same width, and the differences in the table come from the wall. At $\theta=$ 0.6 rad the wave of the ejected electron has the decay length $1/(k\sin\theta)=$ 0.762 bohr, and the finite layer reproduces the model's $2s^2$ autoionisation width with a relative error of 1.9 × 10⁻⁶.